# Diffusion Activation Energy from the Low-Field Mobility of Copper Ions: a numerical check

```python
"""
Result under test: for dilute ions at low field, the Arrhenius energy of the
mobility mu is lower than that of the diffusion coefficient D by k_B*T.
Arrhenius energy of a quantity Y: -d ln Y / d beta, with beta = 1/(k_B T).
Model: 1D hopping, hop length a, rate nu*exp(-Ea/k_B T) in each direction,
D = a^2*nu*exp(-Ea/k_B T), mu = q*D/(k_B T).
Units: eV, K, cm, s, V; singly charged ions, so q*V in eV equals V in volts.
"""
import numpy as np
from scipy import constants as sc

KB = sc.k / sc.e                      # eV/K
EA = 0.80                             # barrier, eV
HOP = 0.5e-7                          # hop length, cm
NU = 1.0e12                           # attempt rate, 1/s
FIELD = 1.0e5                         # applied field, V/cm
THICK = 100e-7                        # film thickness, cm
EPS_R = 2.7                           # relative permittivity
T0, T_LOW = 400.0, 300.0              # K
temps = np.array([360.0, 380.0, 400.0, 420.0, 440.0])
betas = 1 / (KB * temps)


def diffusion(T):
    return HOP**2 * NU * np.exp(-EA / (KB * T))


def mobility(T):
    return diffusion(T) / (KB * T)


def fit_energy(values, b=betas):
    return -np.polyfit(b, np.log(values), 1)[0]


def local_energy(func, T, h=0.1):
    """Arrhenius energy by a central difference in beta."""
    b = 1 / (KB * T)
    up, down = func(1 / (KB * (b + h))), func(1 / (KB * (b - h)))
    return -(np.log(up) - np.log(down)) / (2 * h)


def ring_matrix(T, wells, tops, field=0.0, tilt=0.0):
    """Hopping generator on a ring; tilt counts hops forward and backward."""
    n, b = len(wells), 1 / (KB * T)
    x = HOP * field * b / 2
    G = np.zeros((n, n))
    forward, backward = np.zeros(n), np.zeros(n)
    for i in range(n):
        j = (i + 1) % n
        forward[i] = NU * np.exp(-b * (EA + tops[i] - wells[i]) + x)
        backward[j] = NU * np.exp(-b * (EA + tops[i] - wells[j]) - x)
        G[j, i] += forward[i] * np.exp(tilt)
        G[i, j] += backward[j] * np.exp(-tilt)
    G -= np.diag(forward + backward)
    return G, forward, backward


def ring_diffusion(T, wells, tops, s=0.003):
    """D from the growth rate of the displacement generating function."""
    G = ring_matrix(T, wells, tops, tilt=s)[0]
    return HOP**2 * np.linalg.eigvals(G).real.max() / s**2


def ring_velocity(T, wells, tops, field):
    """Steady drift velocity from the stationary occupation of the ring."""
    G, forward, backward = ring_matrix(T, wells, tops, field=field)
    A = G / np.abs(G).max()
    A[-1, :] = 1.0
    rhs = np.zeros(len(wells))
    rhs[-1] = 1.0
    p = np.linalg.solve(A, rhs)
    return HOP * np.sum(p * (forward - backward))


# Uniform ring: hopping formulas for D and for drift in a field
flat = np.zeros(10)
WEAK = 1.0e3                          # V/cm, for the low-field limit
for T in temps:
    assert abs(ring_diffusion(T, flat, flat) / diffusion(T) - 1) < 1e-4
    mu_ring = ring_velocity(T, flat, flat, WEAK) / WEAK
    assert abs(mu_ring / mobility(T) - 1) < 1e-4
    x = HOP * FIELD / (2 * KB * T)
    v_formula = 2 * diffusion(T) / HOP * np.sinh(x)
    assert abs(ring_velocity(T, flat, flat, FIELD) / v_formula - 1) < 1e-8

# Local deficit, with mobility taken from the drift calculation
e_mu_local = local_energy(lambda T: ring_velocity(T, flat, flat, WEAK), T0)
assert abs(e_mu_local - (EA - KB * T0)) < 1e-5

# Disordered ring: Einstein relation and the same deficit
SIGMA = 0.05                          # eV, spread of wells and of barrier tops
rng = np.random.default_rng(3)
wells, tops = rng.normal(0, SIGMA, 10), rng.normal(0, SIGMA, 10)
d_dis = ring_diffusion(T0, wells, tops)
mu_dis = ring_velocity(T0, wells, tops, WEAK) / WEAK
einstein_ratio = mu_dis * KB * T0 / d_dis
assert abs(einstein_ratio - 1) < 1e-3
e_d_dis = local_energy(lambda T: ring_diffusion(T, wells, tops), T0)
e_mu_dis = local_energy(lambda T: ring_velocity(T, wells, tops, WEAK), T0)
assert abs(e_d_dis - e_mu_dis - KB * T0) < 1e-4
assert abs(e_d_dis - EA) > 1e-3       # disorder does change the energy itself

# Fits over the window, on mobilities from the drift calculation
mu_data = np.array([ring_velocity(T, flat, flat, WEAK) / WEAK for T in temps])
e_mu = fit_energy(mu_data)
e_mut = fit_energy(mu_data * temps)
deficit = e_mut - e_mu
t_eff = deficit / KB
t_harm = 1 / np.mean(1 / temps)
assert abs(e_mut - EA) < 1e-5
assert temps.min() < t_eff < temps.max()
assert abs(deficit - KB * t_harm) < 3e-4

# Prefactor and extrapolation
slope, intercept = np.polyfit(betas, np.log(mu_data), 1)
d0_true = HOP**2 * NU
d0_wrong = np.exp(intercept) * KB * t_harm
assert abs(d0_wrong / d0_true * np.e - 1) < 0.02
b_low, b0 = 1 / (KB * T_LOW), 1 / (KB * T0)
d_wrong = diffusion(T0) * np.exp(-e_mu * (b_low - b0))
d_over = d_wrong / diffusion(T_LOW)
assert abs(d_over / np.exp(T0 / T_LOW - 1) - 1) < 0.01
mu_over = np.exp(intercept + slope * b_low) / mobility(T_LOW)
r = t_harm / T_LOW
assert abs(mu_over / (np.exp(r - 1) / r) - 1) < 0.01

# Attempt rate k_B T/h: the mobility plot returns the barrier H = EA
d_eyring = HOP**2 * (sc.k * temps / sc.h) * np.exp(-EA * betas)
e_d_eyr, e_mu_eyr = fit_energy(d_eyring), fit_energy(d_eyring / (KB * temps))
assert abs(e_mu_eyr - EA) < 1e-9
assert abs(e_d_eyr - EA - KB * t_harm) < 3e-4


# Finite field
def extra_deficit(field, T=T0):
    x = HOP * field / (2 * KB * T)
    return KB * T * (x / np.tanh(x) - 1)


lorentz = (EPS_R + 2) / 3
for F in (FIELD, 10 * FIELD, 10 * FIELD * lorentz):
    e_v = local_energy(lambda T: ring_velocity(T, flat, flat, F), T0)
    assert abs(EA - KB * T0 - e_v - extra_deficit(F)) < 1e-5
x0 = HOP * FIELD / (2 * KB * T0)
assert abs(extra_deficit(FIELD) / (KB * T0 * x0**2 / 3) - 1) < 0.01

# Space charge: upper estimate, which takes the full edge field change as a
# mobility error at one end of the window only; at fixed voltage the mean field
# is unchanged and the error is far smaller
ION_DENSITY = 1e15                    # 1/cm^3
eps = EPS_R * sc.epsilon_0 / 100      # F/cm
edge_field = sc.e * ION_DENSITY * THICK / (2 * eps)
e_space = np.log(1 + edge_field / FIELD) / (betas.max() - betas.min())

# Thermometer reading 2 K too high
T_OFFSET = 2.0
read = temps + T_OFFSET
e_offset = fit_energy(mu_data * read, 1 / (KB * read)) - EA
assert abs(e_offset / (2 * T_OFFSET / T0 * EA) - 1) < 0.1

# Random scatter in ln(mu)
SCATTER = 0.10
e_noise = SCATTER / np.sqrt(np.sum((betas - betas.mean())**2))
noisy = np.log(mu_data)[:, None] + rng.normal(0, SCATTER, (5, 20000))
spread = np.polyfit(betas, noisy, 1)[0].std()
assert abs(spread / e_noise - 1) < 0.03

print(f"barrier Ea = {EA:.2f} eV, hop length = {HOP*1e7:.1f} nm")
print(f"attempt rate = {NU:.1e} 1/s, D0 = {d0_true:.2e} cm2/s")
print(f"field = {FIELD/1e6:.1f} MV/cm, thickness = {THICK*1e7:.0f} nm")
print(f"relative permittivity = {EPS_R:.1f}")
print(f"k_B = {KB:.6e} eV/K, k_B T at {T0:.0f} K = {KB*T0:.5f} eV")
print("T (K), 1/(k_B T) (1/eV), D (cm2/s), mu (cm2/Vs), mu*T (cm2 K/Vs)")
for T, b, m in zip(temps, betas, mu_data):
    print(f"  {T:.0f}  {b:.4f}  {diffusion(T):.4e}  {m:.4e}  {m*T:.4e}")
print("T (K), ln[mu/(cm2/Vs)], ln[mu*T/(cm2 K/Vs)]")
for T, m in zip(temps, mu_data):
    print(f"  {T:.0f}  {np.log(m):.4f}  {np.log(m*T):.4f}")
print(f"energy from ln(mu) fit = {e_mu:.4f} eV")
print(f"energy from ln(mu*T) fit = {e_mut:.4f} eV")
print(f"deficit = {deficit:.5f} eV, T_eff = {t_eff:.1f} K")
print(f"harmonic mean T = {t_harm:.1f} K, k_B T_h = {KB*t_harm:.5f} eV")
print(f"local mobility energy at 400 K = {e_mu_local:.5f} eV")
print(f"D0 from mobility fit = {d0_wrong:.3e} cm2/s")
print(f"  ratio to true D0 = {d0_wrong/d0_true:.4f}, 1/e = {1/np.e:.4f}")
print(f"D(300 K) true = {diffusion(T_LOW):.3e} cm2/s")
print(f"D(300 K) with mobility energy = {d_wrong:.3e} cm2/s")
print(f"  overestimate factor = {d_over:.3f}")
print(f"mobility line at 300 K / true mobility = {mu_over:.3f}")
print(f"transit time L/(mu E) at 360 K = {THICK/(mu_data[0]*FIELD):.0f} s")
print(f"transit time L/(mu E) at 440 K = {THICK/(mu_data[-1]*FIELD):.1f} s")
print(f"disorder spread = {SIGMA:.2f} eV, one sample ring of 10 sites, 400 K:")
print(f"  E_D = {e_d_dis:.4f} eV, E_mu = {e_mu_dis:.4f} eV")
print(f"  difference = {e_d_dis-e_mu_dis:.5f} eV")
print(f"  mu k_B T/(q D) = {einstein_ratio:.5f}")
print(f"attempt rate k_B T/h: E_D = {e_d_eyr:.4f}, E_mu = {e_mu_eyr:.4f} eV")
print(f"x = q a E/(2 k_B T) at 0.1 MV/cm, 400 K = {x0:.4f}")
print(f"extra deficit at 0.1 MV/cm = {extra_deficit(FIELD):.2e} eV")
print(f"extra deficit at 1 MV/cm = {extra_deficit(10*FIELD):.4f} eV")
print(f"Lorentz factor (does not belong in x) = {lorentz:.3f}")
print(f"  extra deficit, applied field 1 MV/cm times this factor = {extra_deficit(10*FIELD*lorentz):.4f} eV")
print(f"ion density = {ION_DENSITY:.0e} 1/cm3")
print(f"  edge field change = {edge_field/1e6:.5f} MV/cm")
print(f"  upper estimate of energy error, one end of window only = {e_space:.4f} eV")
print(f"thermometer {T_OFFSET:.0f} K high: energy error = {e_offset:+.4f} eV")
print(f"scatter {SCATTER:.2f} in ln(mu): standard error = {e_noise:.4f} eV")
print(f"  same from simulated data = {spread:.4f} eV")
print("done: every assertion held")
```

Printed output:

```
barrier Ea = 0.80 eV, hop length = 0.5 nm
attempt rate = 1.0e+12 1/s, D0 = 2.50e-03 cm2/s
field = 0.1 MV/cm, thickness = 100 nm
relative permittivity = 2.7
k_B = 8.617333e-05 eV/K, k_B T at 400 K = 0.03447 eV
T (K), 1/(k_B T) (1/eV), D (cm2/s), mu (cm2/Vs), mu*T (cm2 K/Vs)
  360  32.2348  1.5792e-14  5.0905e-13  1.8326e-10
  380  30.5382  6.1359e-14  1.8738e-12  7.1205e-10
  400  29.0113  2.0815e-13  6.0388e-12  2.4155e-09
  420  27.6298  6.2858e-13  1.7368e-11  7.2944e-09
  440  26.3739  1.7167e-12  4.5277e-11  1.9922e-08
T (K), ln[mu/(cm2/Vs)], ln[mu*T/(cm2 K/Vs)]
  360  -28.3062  -22.4201
  380  -27.0031  -21.0629
  400  -25.8328  -19.8414
  420  -24.7764  -18.7362
  440  -23.8182  -17.7314
energy from ln(mu) fit = 0.7658 eV
energy from ln(mu*T) fit = 0.8000 eV
deficit = 0.03421 eV, T_eff = 397.0 K
harmonic mean T = 398.0 K, k_B T_h = 0.03430 eV
local mobility energy at 400 K = 0.76553 eV
D0 from mobility fit = 9.196e-04 cm2/s
  ratio to true D0 = 0.3678, 1/e = 0.3679
D(300 K) true = 9.089e-17 cm2/s
D(300 K) with mobility energy = 1.265e-16 cm2/s
  overestimate factor = 1.392
mobility line at 300 K / true mobility = 1.042
transit time L/(mu E) at 360 K = 196 s
transit time L/(mu E) at 440 K = 2.2 s
disorder spread = 0.05 eV, one sample ring of 10 sites, 400 K:
  E_D = 0.9209 eV, E_mu = 0.8863 eV
  difference = 0.03452 eV
  mu k_B T/(q D) = 1.00031
attempt rate k_B T/h: E_D = 0.8342, E_mu = 0.8000 eV
x = q a E/(2 k_B T) at 0.1 MV/cm, 400 K = 0.0725
extra deficit at 0.1 MV/cm = 6.04e-05 eV
extra deficit at 1 MV/cm = 0.0058 eV
Lorentz factor (does not belong in x) = 1.567
  extra deficit, applied field 1 MV/cm times this factor = 0.0137 eV
ion density = 1e+15 1/cm3
  edge field change = 0.00335 MV/cm
  upper estimate of energy error, one end of window only = 0.0056 eV
thermometer 2 K high: energy error = +0.0079 eV
scatter 0.10 in ln(mu): standard error = 0.0216 eV
  same from simulated data = 0.0215 eV
done: every assertion held
```
